# Why hafnia has a larger band gap than titania

## The situation in the gate stack

The oxide between a transistor's channel and its metal gate has two jobs. It must store charge, which calls for a high permittivity, and it must keep electrons out, which calls for empty states far above the filled ones. Titania has the higher permittivity of the two oxides discussed here, but its gap is only about 3 eV. Hafnia has a gap of somewhat under 6 eV (both rough measured sizes) and is the one used as a gate insulator.

The contrast needs explaining because the two oxides are chemically alike. Both are MO$_2$ with a formal M$^{4+}$ ion and an empty d shell. In both, the filled states near the gap are mainly oxygen 2p and the lowest empty states mainly cation d. Two differences suggest themselves: the Hf 5d level may lie higher than the Ti 3d level, and the more extended 5d orbital may hybridise differently with oxygen. A two-level model can weigh these against each other, provided one asks which hybridisation acts at the band edge. Within the model, which takes the level separations as inputs, the d level is the main cause. Hybridisation is strong on average, but with p–d hopping alone it hardly moves the lowest empty state; once oxygen–oxygen and cation–cation hopping are added, it contributes some tenths of an eV to the gap.

## One oxygen level and one d level

Put the oxygen 2p energy at zero and the cation d energy at $\Delta>0$. The orbitals are taken as orthogonal and the coupling $V$ as real. The Hamiltonian is

$$
H=\begin{pmatrix}0&V\\V&\Delta\end{pmatrix}.
$$

Its eigenvalues satisfy $(0-E)(\Delta-E)-V^2=0$, that is $E^2-\Delta E-V^2=0$, so

$$
E_\pm=\frac{\Delta\pm W}{2},\qquad W=\sqrt{\Delta^2+4V^2}.
$$

The lower level is bonding and mostly oxygen. The upper level is antibonding and mostly d.

Let the upper state have amplitude $a$ on oxygen and $b$ on the cation. The first row of the eigenvalue equation gives $Vb=E_+a$, so $a=Vb/E_+$. With $a^2+b^2=1$,

$$
b^2=\frac{E_+^2}{E_+^2+V^2}.
$$

The eigenvalue equation also gives $V^2=E_+^2-\Delta E_+$. Inserting this and cancelling one factor $E_+$,

$$
b^2=\frac{E_+}{2E_+-\Delta}=\frac{E_+}{W}=\frac12\left(1+\frac{\Delta}{W}\right).
$$

The response to each parameter follows by differentiating $E_+$:

$$
\frac{\partial E_+}{\partial\Delta}=\frac12\left(1+\frac{\Delta}{W}\right)=b^2,\qquad
\frac{\partial E_+}{\partial V}=\frac{2V}{W}.
$$

Raising the d level therefore lifts the upper state in proportion to its d weight, which is never below one half. Raising the coupling lifts it in proportion to $V/W$, which vanishes when the state is unmixed.

Two limits are useful. Since $E_+(E_+-\Delta)=V^2$, the lift due to hybridisation is

$$
E_+-\Delta=\frac{V^2}{E_+}\approx\frac{V^2}{\Delta}\qquad(V\ll\Delta).
$$

For $V\gg\Delta$, expanding the square root gives $E_+\approx V+\Delta/2$. A state in that limit would feel half of any rise in the d level and all of any rise in the coupling. Which limit applies to the gap depends on the value of $V$ at the band edge.

## From one pair to the crystal

Let the unit cell hold $N_M$ cations and $N_O=2N_M$ oxygens. There are $5N_M$ d orbitals and $3N_O=6N_M$ p orbitals. Keep only p–d hopping between neighbours, with one p energy and one d energy. At wavevector $\mathbf k$,

$$
H(\mathbf k)=\begin{pmatrix}0&T^\dagger\\T&\Delta\,\mathbb 1\end{pmatrix},
$$

where $T(\mathbf k)$ has $5N_M$ rows and $6N_M$ columns. Its singular value decomposition supplies oxygen combinations $r_j$ and cation combinations $u_j$ such that

$$
Tr_j=V_ju_j,\qquad T^\dagger u_j=V_jr_j,\qquad V_j\ge0.
$$

Acting with $H$ on $r_j$ gives $V_ju_j$, and acting on $u_j$ gives $V_jr_j+\Delta u_j$. Each pair is closed under $H$ and obeys the two-level problem with coupling $V_j$. The crystal is thus a set of independent two-level problems with different couplings.

There are more p than d combinations, so at least $N_M$ oxygen combinations satisfy $Tr=0$ and stay at zero energy. The oxygen 2p electrons fill $6N_M$ bands: the $5N_M$ lower levels, none of which lies above zero, and these $N_M$ unmixed levels. The top of the valence band is at zero. The empty states are the upper levels, which increase with $V_j$, so the lowest has the smallest coupling. Hence

$$
E_g=\frac{\Delta}{2}+\sqrt{\frac{\Delta^2}{4}+V_{\min}^2},
$$

with $V_{\min}$ the smallest singular value over all $\mathbf k$. The strength of a typical bond does not appear.

## Why the edge escapes hybridisation

In rutile titania each cation sits at an inversion centre. At $\mathbf k=0$ inversion about a cation returns every cation to itself, up to a lattice translation. A d orbital is even, so all $5N_M$ d states are even.

The oxygens are exchanged in pairs, and a p orbital changes sign under inversion. For a pair O$_1$, O$_2$, the difference $p(\mathrm O_1)-p(\mathrm O_2)$ is even and the sum is odd. Half of the p combinations, $3N_O/2=3N_M$, are even, and only these can couple to d. They can couple to at most $3N_M$ of the $5N_M$ d states, which leaves at least

$$
5N_M-3N_M=2N_M
$$

d states with no coupling. For rutile, $N_M=2$, the bound is 4, and diagonalisation finds 4 unmixed states out of 10. Therefore $V_{\min}=0$ and $E_g=\Delta$, however strong the Ti–O bonds are. The same argument holds for cubic hafnia, where 2 of 5 d states are unmixed.

Monoclinic hafnia, the stable form at room temperature, is different. Inversion exchanges its cations, so d states can be combined into even and odd sets just as p states can. With $N_M=4$ there are 10 even and 10 odd d states facing 12 even and 12 odd p states. Symmetry no longer forces a zero, and a nonzero $V_{\min}$ is allowed; its size has to be computed. This is the one sense in which altered hybridisation can widen the gap within this model.

## How large the effects are

The example uses round parameters in the regime of the two oxides: $\Delta=4.0$ eV for titania and 6.5 eV for hafnia. The p–d couplings along and across the bond are $V_\sigma=-2.2$ eV and $V_\pi=1.1$ eV for Ti–O at $d_0=0.195$ nm, and $-2.4$ eV and 1.2 eV for Hf–O at $d_0=0.212$ nm. They vary with bond length $r$ as $(d_0/r)^{7/2}$. Since $\Delta$ is an input, the example separates the causes of the gap difference; it does not predict the gaps.

**Average coupling.** The mean of $V_j^2$ over states and wavevectors is the mean of the sum of $|T|^2$ over all matrix elements, divided by $5N_M$. Cross terms between different bonds carry phases that average to zero over $\mathbf k$. Each bond leaves one $\sigma$ and two $\pi$ contributions:

$$
V_{\rm rms}^2=\frac{V_\sigma^2+2V_\pi^2}{5N_M}\sum_{\rm bonds}\left(\frac{d_0}{r}\right)^7 .
$$

Titania has six bonds per cation. If all had length $d_0$, then $V_{\rm rms}^2=6(4.84+2.42)/5=8.71$ eV$^2$ and $V_{\rm rms}=2.95$ eV; the actual bond lengths give 2.91 eV. Hafnia has seven, so the same estimate is $7(5.76+2.88)/5=12.1$ eV$^2$, or 3.48 eV, and the actual lengths give 3.40 eV. Hafnia has the stronger average coupling.

It nevertheless has the weaker mixing. The mean oxygen weight in the empty bands is 0.13 in hafnia and 0.18 in titania, because the larger $\Delta$ outweighs the larger $V$. The mean upward shift of the empty bands is almost the same, 1.34 eV in hafnia and 1.38 eV in titania. Even on average, hybridisation does not favour hafnia here.

**Edge coupling.** On a $4\times4\times4$ grid of wavevectors that includes $\mathbf k=0$, monoclinic hafnia has $V_{\min}=0.132$ eV. The lift of the band edge is

$$
\frac{V_{\min}^2}{\Delta}=\frac{(0.132\ \mathrm{eV})^2}{6.5\ \mathrm{eV}}\approx0.003\ \mathrm{eV}.
$$

Diagonalising the whole p–d Hamiltonian gives a gap of 6.503 eV, in agreement. This $V_{\min}$ is not converged in the grid: a $12\times12\times12$ grid gives 0.082 eV and a continuous search over $\mathbf k$ reaches 0.026 eV, a lift of about 0.0001 eV. The third-decimal lifts and changes quoted here and below are therefore upper bounds. In titania the lift is zero.

**Separating the causes.** Keep the hafnia lattice and its hopping, but give it titania's $\Delta$. The gap falls from 6.503 to 4.004 eV, within 0.005 eV of titania's 4.000 eV. Now restore $\Delta=6.5$ eV and strengthen all p–d hopping by 30%. The gap rises by 0.002 eV. Practically the whole difference of 2.50 eV comes from the d level.

Inserting $V_{\rm rms}$ into the two-level formula would have given 5.53 eV for titania and 7.95 eV for hafnia. These values describe a typical empty state, not the lowest one, and overestimate the model's gaps by about 1.5 eV. Their difference, 2.42 eV, is slightly smaller than the difference in $\Delta$, so this reading does not make hybridisation a second cause either.

## Why the hafnium d level is higher

The value of $\Delta$ needs a reason of its own. In a fully ionic picture an electron on the cation has the energy of a d electron added to M$^{4+}$, plus its energy in the potential $\phi_M$ of the other ions. An electron on oxygen has the O$^{2-}$ ion's own level plus its energy in $\phi_O$. With electron charge $-e$,

$$
\Delta=\varepsilon_d-\varepsilon_p-e(\phi_M-\phi_O),\qquad
\phi_i=\frac{1}{4\pi\varepsilon_0}\sum_{j\ne i}\frac{q_j}{|\mathbf r_i-\mathbf r_j|}.
$$

The sum runs over the whole crystal with charges $+4e$ and $-2e$. If $\varepsilon_p$ is taken to be the same in both oxides, it cancels from the difference.

The energy $\varepsilon_d$ was computed for free ions as $E(\mathrm M^{3+},d^1)-E(\mathrm M^{4+})$ in Hartree–Fock theory with the def2-TZVP basis, using an effective core potential for Hf. This level omits electron correlation and spin–orbit coupling. It gives $-42.5$ eV for Ti and $-32.0$ eV for Hf: an added electron is bound about 10.5 eV less strongly in the Hf 5d shell. The larger def2-QZVP basis gives $-42.7$ and $-32.1$ eV, a difference about 0.2 eV larger; second-order correlation lowers both levels by about 0.4 eV and leaves the difference unchanged.

The lattice acts the other way. The step $-e(\phi_M-\phi_O)$ is 70.6 eV in titania and 66.3 eV in hafnia, where it is an average over two kinds of oxygen site. The longer bonds in hafnia explain the sign: scaling titania's step by the ratio of mean bond lengths, 0.1958/0.2144, gives 64.5 eV, and the different crystal structure accounts for the rest. The change from titania to hafnia is then

$$
\Delta_{\rm Hf}-\Delta_{\rm Ti}\approx10.5-4.3\approx6.1\ \mathrm{eV},
$$

where the last figure comes from the unrounded terms. The two oxygen sites of hafnia differ by 1.6 eV; measured from the one with the higher electron energy, the lattice term is $-5.1$ eV and the sum about 5.3 eV.

With formal charges, the lattice cancels some 40% of the ionic difference but does not reverse it. The estimate agrees in sign with the 2.5 eV used above, not in size. Real charges are smaller than the formal ones, which reduces both terms, and the surroundings polarise around an added electron. Neither effect was computed, and the two terms need not shrink in step. The estimate therefore makes a higher Hf level plausible without fixing the value of $\Delta$.

## What the p–d model leaves out

Hopping between oxygens broadens the valence band and raises its top. Hopping between cations broadens the conduction band and lowers its bottom. With rough strengths ($pp\sigma=0.5$ eV and $pp\pi=-0.1$ eV at 0.28 nm; $dd\sigma=-0.4$ eV at 0.296 nm for Ti and $-0.5$ eV at 0.345 nm for Hf, with $dd\pi=-dd\sigma/2$ and $dd\delta=0$; O–O terms vary as $r^{-2}$ and are kept up to 0.32 nm, cation–cation terms vary as $r^{-5}$ and are kept up to 0.41 nm), the gaps on the same $4\times4\times4$ grid change as follows.

| | TiO$_2$ | HfO$_2$ |
|---|---:|---:|
| O–O hopping alone | −1.41 eV | −1.04 eV |
| Cation–cation hopping alone | −0.81 eV | −1.40 eV |
| Gap with both | 1.75 eV | 4.08 eV |

These corrections are far larger than the edge lift from p–d hybridisation, and in hafnia the cation–cation term is the largest. With these cutoffs they nearly cancel between the oxides: the gap difference falls only from 2.50 to 2.34 eV. A $12\times12\times12$ grid lowers the hafnia gap to 4.04 eV and the difference to 2.30 eV. The cancellation also depends on the cutoffs: keeping O–O terms up to 0.35 nm gives a difference of 2.08 eV, and cutting cation–cation terms at 0.38 nm gives 2.74 eV.

They also limit the argument. Once cations couple directly, the lowest empty state need not be the one with the smallest p–d coupling, and hybridisation does act on the gap. With both terms, on an $8\times8\times8$ grid, removing the p–d hopping lowers the gap by 0.27 eV in titania and 0.74 eV in hafnia, so that the difference falls from 2.29 to 1.83 eV, and strengthening it by 30% raises the hafnia gap by 0.19 eV. The hafnia lattice with titania's $\Delta$ has a gap of 1.84 eV, against 1.75 eV for titania. The d level remains the main cause, and hybridisation becomes a secondary one. The order of the gaps survives the extension; the edge lift of 0.003 eV belongs to the p–d model alone. Oxygen 2s states, the different electrostatic energies of the two kinds of oxygen in hafnia and those of the five d orbitals could also move the band edges. Their effects on the gap were not computed.

Spin–orbit coupling $\xi\,\mathbf L\cdot\mathbf S/\hbar^2$ has the lowest eigenvalue $-3\xi/2$ in a d shell. With a rough $\xi=0.2$ eV for Hf, it can lower the edge by at most 0.3 eV. That would reduce hafnia's advantage without removing it.

## Comparison with real films, and what to do

The p–d gaps of 4.0 and 6.5 eV lie above the rough measured sizes, and the extended gaps of 1.75 and 4.08 eV lie below them. With the chosen $\Delta$ and hoppings, neither version of the model reproduces the measured gaps, so $\Delta$ should not be read as an accurate bare level separation for either material. The difference, 2.3 to 2.5 eV, is of the right size, but it was largely put in through $\Delta$. Real gate oxides are also warm and imperfect. A rough narrowing of 0.5 meV/K amounts to 0.15 eV over 300 K, small beside the difference. Films a few nanometres thick may be amorphous or polycrystalline. An amorphous film has no inversion centres to protect unmixed d states, and its edge lift was not computed. Oxygen vacancies can place states inside the gap, so leakage may be governed by defects even where the ideal gap is ample.

For choosing and modifying oxides, three consequences follow.

- **Compare cation d levels first.** Among oxides with empty d shells and an oxygen 2p valence top, a higher d level relative to oxygen is the more reliable route to a wide gap. The free-ion level is not enough: the lattice term removed 4.3 of 10.5 eV here. A strong or covalent metal–oxygen bond does not by itself guarantee a wide gap, since the lowest empty state may take little part in it; in the extended model all p–d hopping together added 0.3 to 0.7 eV.

- **Expect titanium in hafnia to cost gap.** Suppose a Ti site in hafnia kept titania's $\Delta$ and its average coupling. An isolated site cannot form the extended unmixed state of the pure crystal, so its d orbitals do mix with oxygen. Taken alone with its oxygens, a site with the average coupling has a typical level near 5.5 eV, about 1 eV below the hafnia edge at 6.5 eV. Those oxygens are also bonded to hafnium, whose higher d levels push the titanium levels down further. The five orbitals couple unequally, and the lowest level, which sets the gap, has the weakest coupling and so lies no higher than this. This is an estimate within the p–d model, not a calculation of the alloy. Cation–cation hopping lowers the hafnia edge itself, so the real loss may be much smaller than these levels suggest. The estimate is still a reason to measure the gap before trading it for permittivity.

- **Check the band offsets separately.** Electrons leaking from the channel meet the conduction-band offset, not the gap. The model fixes the separation of d and p levels but not their position relative to silicon. A wide gap leaves room for adequate barriers on both sides; it does not guarantee them.

The values for the $4\times4\times4$ grid with the stated cutoffs and for the def2-TZVP ions are listed in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough)
TiO2 delta = 4.00 eV
TiO2 pd sigma, pi = -2.20, 1.10 eV at 0.195 nm
TiO2 dd sigma = -0.40 eV at 0.296 nm
HfO2 delta = 6.50 eV
HfO2 pd sigma, pi = -2.40, 1.20 eV at 0.212 nm
HfO2 dd sigma = -0.50 eV at 0.345 nm
O-O pp sigma, pi = 0.50, -0.10 eV at 0.280 nm
P-D MODEL
TiO2: mean bond length = 0.1958 nm
TiO2: V_min = 0.0000 eV, V_rms = 2.911 eV
TiO2: gap = 4.0000 eV, edge lift = -0.0000 eV
TiO2: mean lift = 1.376 eV, mean O weight = 0.175
HfO2: mean bond length = 0.2144 nm
HfO2: V_min = 0.1324 eV, V_rms = 3.397 eV
HfO2: gap = 6.5027 eV, edge lift = 0.0027 eV
HfO2: mean lift = 1.339 eV, mean O weight = 0.129
cubic HfO2: mean bond length = 0.2200 nm
cubic HfO2: V_min = 0.0000 eV, V_rms = 3.268 eV
cubic HfO2: gap = 6.5000 eV, edge lift = -0.0000 eV
cubic HfO2: mean lift = 1.244 eV, mean O weight = 0.120
TiO2: unmixed d states at k=0 = 4 of 10
cubic HfO2: unmixed d states at k=0 = 2 of 5
TiO2 at V_rms: level = 5.532 eV, slopes = 0.783, 0.824
HfO2 at V_rms: level = 7.951 eV, slopes = 0.846, 0.723
CAUSES
gap difference HfO2 - TiO2 = 2.5027 eV
HfO2 hopping with TiO2 delta: gap = 4.0044 eV
HfO2 with pd hopping x 1.3: gap = 6.5046 eV
ORIGIN OF THE D-LEVEL ORDER (formal ions)
Ti4+ empty d level = -41.55 eV, relaxed = -42.48 eV
Hf4+ empty d level = -31.72 eV, relaxed = -32.02 eV
TiO2 lattice step, cation minus O = 70.63 eV
HfO2 lattice step, cation minus O = 66.30 eV
ion part of delta change = 10.47 eV
lattice part of delta change = -4.33 eV
sum, ionic estimate = 6.14 eV
NEGLECTED EFFECTS
TiO2: O-O shift = -1.409 eV, M-M shift = -0.813 eV
TiO2: gap with both = 1.747 eV
HfO2: O-O shift = -1.035 eV, M-M shift = -1.404 eV
HfO2: gap with both = 4.083 eV
Hf spin-orbit: xi = 0.20 eV, largest lowering = 0.30 eV
thermal: 0.50 meV/K (rough), narrowing at 300 K = 0.15 eV
```
